# Atomic fractions of a two-element film from photoelectron peak areas: test program

```python
"""Atomic fractions from photoelectron peak areas.
Result under test: x_i = (I_i/S_i) / sum_j (I_j/S_j),
for a clean, homogeneous film much thicker than the attenuation lengths.
I_i: background-subtracted area (counts); S_i: relative sensitivity factor;
x_i: atomic fraction among the counted elements, i = A, B.
With I = (2000, 3000) and S = (1, 3) the fractions are 2/3 and 1/3.
mfp: attenuation length (nm); theta: emission angle from the surface normal.
Line data are rough values in the regime of O 1s (A) and Ti 2p (B) in TiO2.
"""
import numpy as np
import sympy as sp

rng = np.random.default_rng(12345)
area = np.array([2000.0, 3000.0])
rsf = np.array([1.0, 3.0])


def fractions(areas, factors):
    scaled = np.asarray(areas) / np.asarray(factors)
    return scaled / scaled.sum()


x = fractions(area, rsf)

# Exact solution of the intensity equations, without the closed formula
xa, xb, gain = sp.symbols("xa xb gain", positive=True)
solution = sp.solve([gain * xa * 1 - 2000, gain * xb * 3 - 3000,
                     xa + xb - 1], [xa, xb, gain], dict=True)
assert len(solution) == 1
exact = solution[0]
assert np.allclose(x, [float(exact[xa]), float(exact[xb])], atol=1e-12)

# Rough line data
photon_ev = 1487.0
binding_ev = np.array([530.0, 459.0])
kinetic_ev = photon_ev - binding_ev
energy_scaling = (kinetic_ev / kinetic_ev[0]) ** 0.75
mfp = 2.0 * energy_scaling
mfp_carbon = 3.0 * energy_scaling

# Random simulation: atoms at random depth, ionized, escaping or not
ionize = np.array([0.3, 0.3 * 3.0 * mfp[0] / mfp[1]])


def simulate(composition, theta_deg, atoms=4_000_000, depth=40.0):
    cos_theta = np.cos(np.radians(theta_deg))
    counts = []
    for i in range(2):
        number = rng.binomial(int(atoms * composition[i]), ionize[i])
        path_needed = rng.uniform(0.0, depth, number) / cos_theta
        free_path = rng.exponential(mfp[i], number)
        counts.append(np.count_nonzero(free_path > path_needed))
    return np.array(counts, dtype=float)


standard = simulate([0.5, 0.5], 0.0)
rsf_sim = standard / standard[0]
rsf_sim_error = rsf_sim[1] * np.sqrt(np.sum(1 / standard))
assert abs(rsf_sim[1] - 3.0) < 5 * rsf_sim_error
unknown = simulate([2 / 3, 1 / 3], 45.0)
x_sim = fractions(unknown, rsf_sim)
x_sim_error = 2 / 9 * np.sqrt(np.sum(1 / standard) + np.sum(1 / unknown))
assert abs(x_sim[0] - 2 / 3) < 5 * x_sim_error

# Doublet weights of a p shell from the spin-orbit operator L.S
r = 1 / np.sqrt(2)
lx = r * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]])
ly = r * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
lz = np.diag([1, 0, -1])
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([1, -1]) / 2
levels = np.linalg.eigvalsh(np.kron(lx, sx) + np.kron(ly, sy)
                            + np.kron(lz, sz))
n_upper_j = np.count_nonzero(levels > 0)
n_lower_j = np.count_nonzero(levels < 0)
assert (n_upper_j, n_lower_j) == (4, 2)
main_share = n_upper_j / (n_upper_j + n_lower_j)

# Synthetic spectra: Gaussian lines on a sloping background
step_ev, width_main, width_minor, splitting = 0.05, 1.2, 2.0, 5.7


def line(energy, centre, fwhm, counts):
    s = fwhm / np.sqrt(8 * np.log(2))
    shape = np.exp(-(energy - centre) ** 2 / (2 * s * s))
    return counts * step_ev * shape / (s * np.sqrt(2 * np.pi))


def measure(energy, spectrum):
    """Area and height above a straight line through the window ends."""
    base = np.interp(energy, energy[[0, -1]], spectrum[[0, -1]])
    return (spectrum - base).sum(), (spectrum - base).max()


grid_a = binding_ev[0] + step_ev * np.arange(-160, 161)
grid_b = binding_ev[1] + step_ev * np.arange(-160, 321)
spec_a = line(grid_a, binding_ev[0], width_main, area[0])
spec_b = (line(grid_b, binding_ev[1], width_main, area[1] * main_share)
          + line(grid_b, binding_ev[1] + splitting, width_minor,
                 area[1] * (1 - main_share)))
area_a, height_a = measure(grid_a, spec_a + 20 + 0.3 * (grid_a - 500))
area_b, height_b = measure(grid_b, spec_b + 40 + 0.3 * (grid_b - 440))
assert np.allclose([area_a, area_b], area, rtol=1e-5)
assert abs(height_a / height_b - 1) < 1e-3
x_height = fractions([height_a, height_b], rsf)
assert abs(x_height[0] - 0.75) < 1e-3

# First-order error formula against finite differences
h = 1e-5
for k, sign in ((0, 1), (1, -1)):
    up, down = np.ones(2), np.ones(2)
    up[k] += h
    down[k] -= h
    slope_i = (fractions(area * up, rsf)[0]
               - fractions(area * down, rsf)[0]) / (2 * h)
    slope_s = (fractions(area, rsf * up)[0]
               - fractions(area, rsf * down)[0]) / (2 * h)
    assert abs(slope_i - sign * x[0] * x[1]) < 1e-7
    assert abs(slope_s + sign * x[0] * x[1]) < 1e-7

# Counting noise against random counts; mean background is known
noise = []
for background in (np.zeros(2), area):
    predicted = x[0] * x[1] * np.sqrt(np.sum((area + background) / area**2))
    draws = rng.poisson(area + background, (200_000, 2)) - background
    scaled = draws / rsf
    sampled = np.std(scaled[:, 0] / scaled.sum(axis=1))
    assert abs(sampled / predicted - 1) < 0.02
    noise.append(predicted)

# Neglected effects: composition that really belongs to the same two areas
x_rsf = fractions(area, rsf * np.array([1.0, 1.1]))
carbon_nm, film_nm, skin_nm = 1.0, 10.0, 0.3
x_carbon = fractions(area, rsf * np.exp(-carbon_nm / mfp_carbon))
x_thin = fractions(area, rsf * (1 - np.exp(-film_nm / mfp)))
pass_a, pass_b = np.exp(-skin_nm / mfp)
ratio = (area[0] / rsf[0]) / (area[1] / rsf[1])
x_skin = (ratio * pass_b - (1 - pass_a)) / (pass_a + ratio * pass_b)

# Forward sum over thin slices must give back the apparent 2/3
dz = 0.001
z = dz * (np.arange(50_000) + 0.5)


def apparent(conc_a, conc_b, in_carbon):
    signals = []
    for i, conc in enumerate((conc_a, conc_b)):
        loss = dz / np.where(in_carbon, mfp_carbon[i], mfp[i])
        depth_loss = np.cumsum(loss) - loss / 2
        strength = rsf[i] / mfp[i]
        signals.append(strength * np.sum(conc * np.exp(-depth_loss)) * dz)
    return fractions(signals, rsf)[0]


none = np.zeros(z.size, dtype=bool)
below = z > carbon_nm
inside = z < film_nm
skin = z < skin_nm
assert abs(apparent(x_carbon[0] * below, x_carbon[1] * below, ~below)
           - 2 / 3) < 1e-5
assert abs(apparent(x_thin[0] * inside, x_thin[1] * inside, none)
           - 2 / 3) < 1e-5
assert abs(apparent(np.where(skin, 1.0, x_skin),
                    np.where(skin, 0.0, 1 - x_skin), none) - 2 / 3) < 1e-5

# Angular factor for unpolarized light, gamma = angle light to analyser
beta = np.array([2.0, 1.4])


def angular(b, gamma):
    return 1 + b / 2 * (1.5 * np.sin(gamma) ** 2 - 1)


phi = np.linspace(0, 2 * np.pi, 720, endpoint=False)
for gamma in (0.3, 0.9, np.pi / 2):
    cos_pol = np.sin(gamma) * np.cos(phi)
    for b in beta:
        averaged = np.mean(1 + b * (3 * cos_pol**2 - 1) / 2)
        assert abs(averaged - angular(b, gamma)) < 1e-12
magic = np.arcsin(np.sqrt(2 / 3))
factor_90 = angular(beta, np.pi / 2)
x_angle = fractions(area, rsf * factor_90)
hydrogen = 0.05
x_hydrogen = (1 - hydrogen) * x[0]

print(f"area A, B: {area[0]:.0f}, {area[1]:.0f} counts")
print(f"sensitivity factor A, B: {rsf[0]:.0f}, {rsf[1]:.0f} (no unit)")
print(f"area/factor A, B: {area[0]/rsf[0]:.0f}, {area[1]/rsf[1]:.0f} counts")
print(f"sum of area/factor: {np.sum(area/rsf):.0f} counts")
print(f"exact fraction A, B: {exact[xa]}, {exact[xb]} (no unit)")
print(f"atomic percent A, B: {100*x[0]:.1f}, {100*x[1]:.1f} at.%")
print(f"raw-area fraction of A (wrong): {area[0]/area.sum():.3f}")
print(f"photon energy (rough): {photon_ev:.0f} eV")
print(f"binding energy A, B (rough): {binding_ev[0]:.0f}, "
      f"{binding_ev[1]:.0f} eV")
print(f"kinetic energy A, B: {kinetic_ev[0]:.0f}, {kinetic_ev[1]:.0f} eV")
print(f"attenuation length in film A, B: {mfp[0]:.2f}, {mfp[1]:.2f} nm")
print(f"attenuation length in carbon A, B: {mfp_carbon[0]:.2f}, "
      f"{mfp_carbon[1]:.2f} nm")
print(f"simulated standard counts A, B: {standard[0]:.0f}, "
      f"{standard[1]:.0f}")
print(f"simulated factor ratio B/A: {rsf_sim[1]:.3f} "
      f"+- {rsf_sim_error:.3f}")
print(f"simulated 45-degree film counts A, B: {unknown[0]:.0f}, "
      f"{unknown[1]:.0f}")
print(f"simulated fraction of A: {x_sim[0]:.4f} +- {x_sim_error:.4f}")
print(f"doublet states, upper and lower j: {n_upper_j}, {n_lower_j}")
print(f"line widths FWHM, main and minor: {width_main}, {width_minor} eV")
print(f"doublet splitting (rough): {splitting} eV")
print(f"channel width: {step_ev} eV")
print(f"integrated area A, B: {area_a:.1f}, {area_b:.1f} counts")
print(f"peak height A, B: {height_a:.1f}, {height_b:.1f} counts/channel")
print(f"height-based fraction of A (wrong): {x_height[0]:.3f}")
print(f"error coefficient x_A*x_B: {x[0]*x[1]:.4f}")
print(f"counting error of x_A, no background: {noise[0]:.4f}")
print(f"counting error of x_A, background = area: {noise[1]:.4f}")
print("x_A that really belongs to the same areas, and its shift from 2/3:")
for label, value in (
        ("true factor ratio 3.3, not 3", x_rsf[0]),
        (f"carbon overlayer {carbon_nm} nm", x_carbon[0]),
        (f"film thickness {film_nm} nm", x_thin[0]),
        (f"pure-A skin {skin_nm} nm (x_A below it)", x_skin),
        ("90-degree geometry, angular term missing", x_angle[0]),
        (f"hydrogen {100*hydrogen:.0f} at.% (x_A of all atoms)", x_hydrogen)):
    print(f"  {label}: {value:.4f}, shift {value - x[0]:+.4f}")
print(f"asymmetry parameter A, B (rough): {beta[0]}, {beta[1]}")
print(f"angular factor at 90 degrees A, B: {factor_90[0]:.2f}, "
      f"{factor_90[1]:.2f}")
print(f"angle where the angular factor is 1: {np.degrees(magic):.1f} degrees")
assert np.allclose(angular(beta, magic), 1.0)
print("no test failed")
```

It prints:

```
area A, B: 2000, 3000 counts
sensitivity factor A, B: 1, 3 (no unit)
area/factor A, B: 2000, 1000 counts
sum of area/factor: 3000 counts
exact fraction A, B: 2/3, 1/3 (no unit)
atomic percent A, B: 66.7, 33.3 at.%
raw-area fraction of A (wrong): 0.400
photon energy (rough): 1487 eV
binding energy A, B (rough): 530, 459 eV
kinetic energy A, B: 957, 1028 eV
attenuation length in film A, B: 2.00, 2.11 nm
attenuation length in carbon A, B: 3.00, 3.17 nm
simulated standard counts A, B: 30029, 90174
simulated factor ratio B/A: 3.003 +- 0.020
simulated 45-degree film counts A, B: 28190, 42291
simulated fraction of A: 0.6668 +- 0.0023
doublet states, upper and lower j: 4, 2
line widths FWHM, main and minor: 1.2, 2.0 eV
doublet splitting (rough): 5.7 eV
channel width: 0.05 eV
integrated area A, B: 2000.0, 3000.0 counts
peak height A, B: 78.3, 78.3 counts/channel
height-based fraction of A (wrong): 0.750
error coefficient x_A*x_B: 0.2222
counting error of x_A, no background: 0.0064
counting error of x_A, background = area: 0.0091
x_A that really belongs to the same areas, and its shift from 2/3:
  true factor ratio 3.3, not 3: 0.6875, shift +0.0208
  carbon overlayer 1.0 nm: 0.6705, shift +0.0039
  film thickness 10.0 nm: 0.6662, shift -0.0005
  pure-A skin 0.3 nm (x_A below it): 0.6147, shift -0.0519
  90-degree geometry, angular term missing: 0.6429, shift -0.0238
  hydrogen 5 at.% (x_A of all atoms): 0.6333, shift -0.0333
asymmetry parameter A, B (rough): 2.0, 1.4
angular factor at 90 degrees A, B: 1.50, 1.35
angle where the angular factor is 1: 54.7 degrees
no test failed
```
